**One shifted site in an infinite chain: energy, wavefunction and a superlattice example**

For site shift \(U\neq0\) and nearest-neighbour matrix element \(-t\), the single bound state has energy \(E_b=\operatorname{sgn}(U)\sqrt{U^2+4t^2}\), measured from the band centre. The program diagonalizes long finite chains for both signs of \(U\) and \(t\), and asserts the number of states outside the band, the energy, the amplitude ratio and the defect-site probability \(|U/E_b|\). It also asserts the bound-state condition by quadrature of the lattice Green function, the derivative of the energy with respect to \(U\), and the weak and strong limits. For a GaAs/AlGaAs superlattice with one widened well, it obtains \(U=-16.25\) meV and \(t=4.80\) meV from a finite-difference envelope calculation. The formula places the electron level 9.28 meV below the miniband, while the envelope calculation for the whole structure gives 8.72 meV. The remaining output sizes the effects of barrier mass, nonparabolicity, layer thickness, exciton binding, temperature and electric field. The two variations in the text, with altered bonds and with an end site, are derived there and are not covered by the program.

## Check in Python

```python
"""
Result under test: an infinite chain with nearest-neighbour matrix element -t,
host site energy 0 and one site at energy U (U nonzero) has exactly one bound
state, at E_b = sign(U)*sqrt(U**2 + 4*t**2), with amplitudes lam**|n|,
lam = (U - E_b)/(2*t), and probability |U/E_b| on the shifted site.
Example: electron motion along the axis of a GaAs/AlGaAs superlattice with one
widened well. Energies are in meV, lengths in nm, masses in electron masses.
The example inputs are rough typical values, not measured results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def bound_energy(U, t):
    return np.sign(U) * np.sqrt(U**2 + 4 * t**2)


def diagonalize_chain(U, t, half_length=200):
    site_energies = np.zeros(2 * half_length + 1)
    site_energies[half_length] = U
    return eigh_tridiagonal(site_energies, np.full(2 * half_length, -t))


# ---- Tests of the lattice result by diagonalization and quadrature ----
largest_chain_error = 0.0
for U, t in [(-3.0, 1.0), (3.0, 1.0), (0.4, 1.0), (-0.4, 1.0),
             (1.5, -0.7), (-1.5, -0.7)]:
    energies, states = diagonalize_chain(U, t)
    outside = np.flatnonzero(np.abs(energies) > 2 * abs(t))
    assert len(outside) == 1
    index = outside[0]
    predicted = bound_energy(U, t)
    error = abs(energies[index] - predicted)
    largest_chain_error = max(largest_chain_error, error)
    assert error < 1e-10
    state = states[:, index]
    lam = (U - predicted) / (2 * t)
    assert abs(state[201] / state[200] - lam) < 1e-8
    assert abs(state[202] / state[201] - lam) < 1e-8
    assert abs(abs(lam) - np.exp(-np.arcsinh(abs(U / (2 * t))))) < 1e-12
    assert abs(state[200]**2 - abs(U / predicted)) < 1e-8
    step = 1e-4
    upper = diagonalize_chain(U + step, t)[0][index]
    lower = diagonalize_chain(U - step, t)[0][index]
    assert abs((upper - lower) / (2 * step) - state[200]**2) < 1e-6
    green = quad(lambda k: 1 / (predicted + 2 * t * np.cos(k)),
                 0, np.pi, epsabs=1e-11, epsrel=1e-11)[0] / np.pi
    assert abs(U * green - 1) < 1e-8
    # The energy of opposite sign fails the same condition.
    wrong_green = quad(lambda k: 1 / (-predicted + 2 * t * np.cos(k)),
                       0, np.pi, epsabs=1e-11, epsrel=1e-11)[0] / np.pi
    assert abs(U * wrong_green + 1) < 1e-8

assert np.all(np.abs(diagonalize_chain(0.0, 1.0)[0]) < 2)

weak_U = -0.1
weak_sites = np.zeros(2001)
weak_sites[1000] = weak_U
weak_energy = eigh_tridiagonal(weak_sites, -np.ones(2000), eigvals_only=True,
                               select='i', select_range=(0, 0))[0]
weak_ratio = (-2 - weak_energy) / (weak_U**2 / 4)
assert abs(weak_ratio - 1) < 2e-3  # next relative term is about U**2/16
strong_energy = diagonalize_chain(-40.0, 1.0)[0][0]
assert abs(strong_energy / -40.0 - 1) < 2e-3

# ---- Superlattice inputs ----
well_width = 7.0
wide_width = 9.0
barrier_width = 3.0
barrier_height = 250.0
well_mass = 0.067
heavy_barrier_mass = 0.09
gap = 1500.0
hole_mass = 0.4
permittivity = 12.9
monolayer = 0.283
period = well_width + barrier_width
grid = 0.1
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e21  # meV nm^2


def well_level(width, barrier_mass=well_mass, energy_gap=np.inf):
    """Ground level of one finite well from wavefunction and flux matching."""
    def mismatch(energy):
        mass = well_mass * (1 + energy / energy_gap)
        k = np.sqrt(energy * mass / kinetic)
        decay = np.sqrt((barrier_height - energy) * barrier_mass / kinetic)
        return (k / mass * np.sin(k * width / 2)
                - decay / barrier_mass * np.cos(k * width / 2))
    hard_wall = kinetic / well_mass * (np.pi / width)**2
    return brentq(mismatch, 1e-6, min(hard_wall, barrier_height - 1e-6))


def envelope_matrix(widths, barrier, barrier_mass):
    """Finite-difference Hamiltonian; interfaces lie midway between points."""
    half = int(round(barrier / 2 / grid))
    potential, mass = [], []
    for width in widths:
        count = int(round(width / grid))
        potential += [barrier_height] * half + [0.0] * count
        potential += [barrier_height] * half
        mass += [barrier_mass] * half + [well_mass] * count
        mass += [barrier_mass] * half
    potential, mass = np.array(potential), np.array(mass)
    links = kinetic / (0.5 * (mass[:-1] + mass[1:]) * grid**2)
    edge = kinetic / (barrier_mass * grid**2)
    diagonal = (potential + np.concatenate(([edge], links))
                + np.concatenate((links, [edge])))
    return diagonal, -links, edge


def solve_superlattice(barrier_mass):
    isolated = []
    for width in (well_width, wide_width):
        diagonal, off, _ = envelope_matrix([width], 40.0, barrier_mass)
        level = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                                 select='i', select_range=(0, 0))[0]
        assert abs(level - well_level(width, barrier_mass)) < 0.1
        isolated.append(level)
    diagonal, off, edge = envelope_matrix([well_width], barrier_width,
                                          barrier_mass)
    base = np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)
    phases = 2 * np.pi * np.arange(32) / 32
    band = []
    for phase in phases:
        bloch = base.astype(complex)
        bloch[0, -1] -= edge * np.exp(-1j * phase)
        bloch[-1, 0] -= edge * np.exp(1j * phase)
        band.append(np.linalg.eigvalsh(bloch)[0])
    band = np.array(band)
    widths = [well_width] * 12 + [wide_width] + [well_width] * 12
    diagonal, off, _ = envelope_matrix(widths, barrier_width, barrier_mass)
    levels, states = eigh_tridiagonal(diagonal, off, select='i',
                                      select_range=(0, 1))
    assert levels[0] < band.min() < levels[1]
    start = int(round(12 * period / grid))
    stop = start + int(round((wide_width + barrier_width) / grid))
    return {"host": isolated[0], "wide": isolated[1],
            "U": isolated[1] - isolated[0], "centre": band.mean(),
            "t": -np.mean(band * np.cos(phases)),
            "t2": -np.mean(band * np.cos(2 * phases)),
            "bottom": band.min(), "top": band.max(), "level": levels[0],
            "weight": np.sum(states[start:stop, 0]**2)}


# ---- Worked example and comparison with the fuller envelope model ----
model = solve_superlattice(well_mass)
U, t = model["U"], model["t"]
energy = bound_energy(U, t)
lam = (U - energy) / (2 * t)
kappa = np.arcsinh(abs(U) / (2 * abs(t)))
depth = abs(energy) - 2 * abs(t)
weight = abs(U / energy)
full_energy = model["level"] - model["centre"]
full_depth = model["bottom"] - model["level"]
assert U < 0 and t > 0
assert abs(model["t2"]) < 0.2 * t
assert abs(energy / full_energy - 1) < 0.15  # single-orbital approximation
assert abs(weight - model["weight"]) < 0.12  # site versus spatial-cell weight

heavy = solve_superlattice(heavy_barrier_mass)
heavy_depth = heavy["bottom"] - heavy["level"]
nonparabolic_U = (well_level(wide_width, energy_gap=gap)
                  - well_level(well_width, energy_gap=gap))
monolayer_shift = well_level(well_width - monolayer) - well_level(well_width)
reduced_mass = well_mass * hole_mass / (well_mass + hole_mass)
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0] * 1e3
exciton = rydberg * reduced_mass / permittivity**2
thermal_10 = const.k * 10 / const.e * 1e3
thermal_300 = const.k * 300 / const.e * 1e3
field = depth / period * 10  # 1 meV/nm per charge equals 10 kV/cm
assert thermal_10 < full_depth < thermal_300

print(f"largest finite-chain energy error: {largest_chain_error:.1e} (model unit)")
print(f"weak-limit depth/(U^2/4t), U=-0.1t: {weak_ratio:.5f}")
print(f"host well width: {well_width:.1f} nm")
print(f"widened well width: {wide_width:.1f} nm")
print(f"barrier width: {barrier_width:.1f} nm")
print(f"host period: {period:.1f} nm")
print(f"barrier height: {barrier_height:.0f} meV")
print(f"electron mass: {well_mass:.3f} m_e")
print(f"isolated host-well level: {model['host']:.2f} meV")
print(f"isolated wide-well level: {model['wide']:.2f} meV")
print(f"site shift U: {U:.2f} meV")
print(f"hopping t: {t:.2f} meV")
print(f"second-neighbour hopping t2: {model['t2']:.3f} meV")
print(f"miniband centre above well bottom: {model['centre']:.2f} meV")
print(f"computed miniband bottom: {model['bottom']:.2f} meV")
print(f"computed miniband top: {model['top']:.2f} meV")
print(f"formula E_b from band centre: {energy:.2f} meV")
print(f"formula E_b from band centre: {energy / 1000:.5f} eV")
print(f"model band edge -2t: {-2 * t:.2f} meV")
print(f"formula depth below band: {depth:.2f} meV")
print(f"amplitude ratio lambda: {lam:.4f}")
print(f"decay constant kappa per period: {kappa:.4f}")
print(f"probability decay length: {period / (2 * kappa):.2f} nm")
print(f"formula defect-site probability: {weight:.4f}")
print(f"envelope bound energy from centre: {full_energy:.2f} meV")
print(f"formula minus envelope energy: {energy - full_energy:.2f} meV")
print(f"envelope depth below band: {full_depth:.2f} meV")
print(f"envelope probability in wide cell: {model['weight']:.4f}")
print(f"heavier barrier mass tried: {heavy_barrier_mass:.3f} m_e")
print(f"hopping with heavier barrier mass: {heavy['t']:.2f} meV")
print(f"U with heavier barrier mass: {heavy['U']:.2f} meV")
print(f"envelope depth, heavier barrier: {heavy_depth:.2f} meV")
print(f"gap used for nonparabolicity: {gap:.0f} meV")
print(f"U with well nonparabolicity: {nonparabolic_U:.2f} meV")
print(f"monolayer thickness used: {monolayer:.3f} nm")
print(f"level rise, host well one layer thinner: {monolayer_shift:.2f} meV")
print(f"hole mass used for exciton scale: {hole_mass:.2f} m_e")
print(f"relative permittivity used: {permittivity:.1f}")
print(f"bulk exciton binding scale: {exciton:.2f} meV")
print(f"thermal energy at 10 K: {thermal_10:.2f} meV")
print(f"thermal energy at 300 K: {thermal_300:.2f} meV")
print(f"field with drop per period equal to depth: {field:.2f} kV/cm")
print("done: every assertion held")
```

Running it gives:

```
largest finite-chain energy error: 8.9e-16 (model unit)
weak-limit depth/(U^2/4t), U=-0.1t: 0.99938
host well width: 7.0 nm
widened well width: 9.0 nm
barrier width: 3.0 nm
host period: 10.0 nm
barrier height: 250 meV
electron mass: 0.067 m_e
isolated host-well level: 54.58 meV
isolated wide-well level: 38.33 meV
site shift U: -16.25 meV
hopping t: 4.80 meV
second-neighbour hopping t2: -0.352 meV
miniband centre above well bottom: 54.35 meV
computed miniband bottom: 45.38 meV
computed miniband top: 64.75 meV
formula E_b from band centre: -18.88 meV
formula E_b from band centre: -0.01888 eV
model band edge -2t: -9.60 meV
formula depth below band: 9.28 meV
amplitude ratio lambda: 0.2732
decay constant kappa per period: 1.2975
probability decay length: 3.85 nm
formula defect-site probability: 0.8611
envelope bound energy from centre: -17.69 meV
formula minus envelope energy: -1.19 meV
envelope depth below band: 8.72 meV
envelope probability in wide cell: 0.9026
heavier barrier mass tried: 0.090 m_e
hopping with heavier barrier mass: 3.53 meV
U with heavier barrier mass: -14.72 meV
envelope depth, heavier barrier: 8.96 meV
gap used for nonparabolicity: 1500 meV
U with well nonparabolicity: -15.94 meV
monolayer thickness used: 0.283 nm
level rise, host well one layer thinner: 3.09 meV
hole mass used for exciton scale: 0.40 m_e
relative permittivity used: 12.9
bulk exciton binding scale: 4.69 meV
thermal energy at 10 K: 0.86 meV
thermal energy at 300 K: 25.85 meV
field with drop per period equal to depth: 9.28 kV/cm
done: every assertion held
```
